# Why corner-sharing octahedra resist forming random networks: test program

```python
# RESULT UNDER TEST
# Rigid units with V corners, each corner shared by two units, have an excess
# of 3V/2 - 6 constraints per unit: 0 for tetrahedra, 3 for octahedra.
# Generic octahedral networks therefore cannot relax a misfit to zero, while
# the cubic crystal closes because its redundant conditions are compatible.
# A balanced count permits closure but does not guarantee it.
#
# SYMBOLS
# N units, M joints; x = unit centres, R = unit rotations
# first, second = the two units at each joint; p, q = their arms (body frame)
# shift = periodic image vector; gap = mismatch of the two corner positions
# Lengths are in units of the ideal centre distance in the crystal and exchange
# tests, and in units of the box edge in the generic networks.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import svdvals
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(20)


def spin_matrix(arm):
    """Matrices that turn a small rotation w into the displacement w x arm."""
    out = np.zeros((len(arm), 3, 3))
    out[:, 0, 1], out[:, 0, 2] = arm[:, 2], -arm[:, 1]
    out[:, 1, 0], out[:, 1, 2] = -arm[:, 2], arm[:, 0]
    out[:, 2, 0], out[:, 2, 1] = arm[:, 1], -arm[:, 0]
    return out


def joint_matrix(first, second, arm1, arm2, n_units):
    """Derivative of all gaps with respect to unit shifts and rotations."""
    m = np.arange(len(first))
    jac = np.zeros((len(first), 3, n_units, 6))
    jac[m, :, first, :3] = np.eye(3)
    jac[m, :, second, :3] = -np.eye(3)
    jac[m, :, first, 3:] = spin_matrix(arm1)
    jac[m, :, second, 3:] = -spin_matrix(arm2)
    return jac.reshape(3 * len(first), 6 * n_units)


def modes_and_stresses(jac):
    """Zero modes, self-stresses and smallest nonzero relative singular value."""
    s = svdvals(jac)
    rank = int(np.sum(s > 1e-8 * s[0]))
    return jac.shape[1] - rank, jac.shape[0] - rank, s[rank - 1] / s[0]


def relax(first, second, p, q, shift, x, R, max_steps=100):
    """Minimize the sum of squared gaps over finite motions of rigid units."""
    def gaps(xx, RR):
        a = np.einsum('mab,mb->ma', RR[first], p)
        b = np.einsum('mab,mb->ma', RR[second], q)
        return a, b, xx[first] + a - xx[second] - b - shift

    n = len(x)
    a, b, g = gaps(x, R)
    cost, damping = np.sum(g**2), 1e-2
    history = [cost]
    for _ in range(max_steps):
        if cost < 1e-24:
            break
        jac = joint_matrix(first, second, a, b, n)
        normal, slope = jac.T @ jac, jac.T @ g.ravel()
        accepted = False
        for _ in range(14):
            step = -np.linalg.solve(normal + damping * np.eye(6 * n), slope)
            step = step.reshape(n, 6)
            x_new = x + step[:, :3]
            R_new = Rotation.from_rotvec(step[:, 3:]).as_matrix() @ R
            a_new, b_new, g_new = gaps(x_new, R_new)
            cost_new = np.sum(g_new**2)
            if cost_new < cost:
                accepted = True
                break
            damping *= 4
        if not accepted:
            break
        drop = (cost - cost_new) / cost
        x, R, a, b, g, cost = x_new, R_new, a_new, b_new, g_new, cost_new
        damping = max(damping / 5, 1e-11)
        history.append(cost)
        stalled = len(history) > 20 and cost > 0.95 * history[-20]
        if drop < 1e-7 or stalled:
            break
    return x, g


# ---------- generic random networks: count by matrix rank ----------
def generic_network(n, corners):
    """Random graph (no pair joined twice), random geometry, two joints open."""
    edges = set()
    for _ in range(corners // 2):
        while True:
            order = rng.permutation(n)
            cycle = {tuple(sorted((int(order[k]), int(order[(k + 1) % n]))))
                     for k in range(n)}
            if not cycle & edges:
                edges |= cycle
                break
    edges = sorted(edges)
    cut = edges[0]
    other = next(e for e in edges if not set(e) & set(cut))
    edges = np.array([e for e in edges if e not in (cut, other)])
    x = rng.random((n, 3))
    corner = rng.random((len(edges), 3))
    first, second = edges.T
    return first, second, corner - x[first], corner - x[second], x


print("Generic networks, two joints left open")
for corners in (4, 6, 8):
    for n in (24, 40):
        first, second, p, q, x = generic_network(n, corners)
        zero, stress, smallest = modes_and_stresses(
            joint_matrix(first, second, p, q, n))
        assert zero == 6
        assert stress == (3 * corners // 2 - 6) * n
        print(f"V={corners} N={n}: zero modes {zero}, self-stresses {stress},"
              f" per unit {stress / n:.1f}, min sv ratio {smallest:.1e}")

# ---------- can a small random misfit of the units be relaxed away? ----------
n_misfit, size = 24, 1e-6
print(f"Misfit test: N={n_misfit}, arm change {size:.0e} of the box edge")
for corners, name in ((4, "four-corner units"), (6, "six-corner units")):
    first, second, p, q, x = generic_network(n_misfit, corners)
    before = after = 0.0
    for _ in range(12):
        dp, dq = size * rng.standard_normal((2, len(first), 3))
        start = np.tile(np.eye(3), (n_misfit, 1, 1))
        _, g = relax(first, second, p + dp, q + dq, np.zeros((len(first), 3)),
                     x, start)
        before += np.sum((dp - dq)**2)
        after += np.sum(g**2)
    share = after / before
    predicted = (3 * corners / 2 - 6) * n_misfit / (3 * len(first))
    assert abs(share - predicted) < (1e-6 if corners == 4 else 0.05)
    print(f"{name}: mean-square misfit left {share:.3g},"
          f" predicted {predicted:.3g}")


# ---------- crystals ----------
def crystal(x, box):
    """Join all neighbours at unit distance; arms are half the bond vectors."""
    joints = []
    for s in itertools.product((-1, 0, 1), repeat=3):
        d = x[None, :, :] + np.array(s) * box - x[:, None, :]
        near = np.abs(np.linalg.norm(d, axis=2) - 1) < 1e-6
        for i, j in zip(*np.nonzero(near)):
            if i < j:
                joints.append((int(i), int(j), d[i, j] / 2, -d[i, j] / 2,
                               np.array(s)))
    return joints


def unpack(joints):
    return [np.array(column) for column in zip(*joints)]


def cubic_sites(shape):
    return np.array(list(itertools.product(*map(range, shape))), float)


print("Cubic crystal of corner-sharing octahedra, periodic L x L x L")
for L in (3, 4):
    sites = cubic_sites((L, L, L))
    first, second, p, q, s = unpack(crystal(sites, np.full(3, float(L))))
    assert len(first) == 3 * L**3
    zero, stress, _ = modes_and_stresses(
        joint_matrix(first, second, p, q, L**3))
    expected = 3 * L + 3 if L % 2 == 0 else 3
    assert zero == expected and stress == 3 * L**3 + expected
    print(f"L={L}: units {L**3}, zero modes {zero}, self-stresses {stress}")


# ---------- one exchange of neighbours with regular rigid units ----------
def seen_from(joint, unit):
    i, j, p, q, s = joint
    return (p, j, q, s) if i == unit else (q, i, p, -s)


def exchange_neighbours(joints, n_open, n_units):
    """a-b joined: replace a-c and b-d by a-d and b-c; open other joints."""
    pairs = {frozenset(t[:2]) for t in joints}
    while True:
        k = int(rng.integers(len(joints)))
        a, b, p_ab, _, s_ab = joints[k]
        at_a = [m for m, t in enumerate(joints) if m != k and a in t[:2]]
        at_b = [m for m, t in enumerate(joints) if m != k and b in t[:2]]
        m, l = int(rng.choice(at_a)), int(rng.choice(at_b))
        p_ac, c, q_c, s_ac = seen_from(joints[m], a)
        p_bd, d, q_d, s_bd = seen_from(joints[l], b)
        if len({a, b, c, d}) < 4:
            continue
        if frozenset((a, d)) in pairs or frozenset((b, c)) in pairs:
            continue
        reach = max(np.linalg.norm(2 * p_ab + 2 * p_bd),
                    np.linalg.norm(2 * p_ac - 2 * p_ab))
        if reach < 1.95:
            break
    new = list(joints)
    new[m] = (a, d, p_ac, q_d, s_ab + s_bd)
    new[l] = (b, c, p_bd, q_c, s_ac - s_ab)
    # The four exchanged units keep all joints; any other loses at most two.
    may_lose = np.full(n_units, 2)
    may_lose[[a, b, c, d]] = 0
    opened = set()
    for t in rng.permutation(len(new)):
        if len(opened) == n_open:
            break
        ends = list(new[t][:2])
        if np.all(may_lose[ends] > 0):
            opened.add(int(t))
            may_lose[ends] -= 1
    assert len(opened) == n_open
    return [t for e, t in enumerate(new) if e not in opened]


def stretch_bound(joints, n, box):
    """Lower bound on the longest link at box scale 1, for any centre positions.

    Also returns the centres that minimize the plain sum of squared links.
    """
    first, second, _, _, s = unpack(joints)
    m = np.arange(len(first))
    incidence = np.zeros((len(first), n))
    incidence[m, first], incidence[m, second] = 1, -1
    shift = s * box
    weight = np.full(len(first), 1 / len(first))
    best, start = 0.0, None
    for _ in range(60):
        laplacian = incidence.T @ (weight[:, None] * incidence)
        load = incidence.T @ (weight[:, None] * shift)
        x = np.linalg.lstsq(laplacian, load, rcond=1e-12)[0]
        if start is None:
            start = x
        length = np.linalg.norm(incidence @ x - shift, axis=1)
        best = max(best, np.sqrt(np.sum(weight * length**2)))
        weight = np.maximum(weight * length, 1e-6)
        weight /= weight.sum()
    return best, start


def relax_network(joints, start, box, scale, tilt):
    first, second, p, q, s = unpack(joints)
    n = len(start)
    x = scale * start + 0.05 * rng.standard_normal((n, 3))
    R = Rotation.from_rotvec(tilt * rng.standard_normal((n, 3))).as_matrix()
    return relax(first, second, p, q, s * box * scale, x, R)


def smallest_separation(x, box):
    best = np.inf
    for s in itertools.product((-2, -1, 0, 1, 2), repeat=3):
        d = np.linalg.norm(x[None] + np.array(s) * box - x[:, None], axis=2)
        np.fill_diagonal(d, np.inf)
        best = min(best, d.min())
    return best


# Tetrahedral crystal (diamond arrangement of centres) in a tetragonal cell.
edge = 4 / np.sqrt(3)
cell = np.array([edge / np.sqrt(2), edge / np.sqrt(2), edge])
basis = np.array([[0, 0, 0], [.5, .5, .5], [.5, 0, .25], [0, .5, .75]])
tetra_sites = np.array([(np.array(c) + f) * cell for c in
                        itertools.product(range(2), repeat=3) for f in basis])
tetra_box = 2 * cell
octa_sites, octa_box = cubic_sites((4, 4, 2)), np.array([4., 4., 2.])
systems = {"tetrahedra": (tetra_sites, tetra_box, 4),
           "octahedra": (octa_sites, octa_box, 6)}

open_counts, factors, repeats, closed_limit = (4, 10, 16), (.80, .87, .94), 2, 1e-6
print("One neighbour exchange in 32 regular units")
print("Box scales: stretch limit times", *factors, "and the crystal box 1.00")
closed_count, best_octa = {}, None
for name, (sites, box, corners) in systems.items():
    joints = crystal(sites, box)
    assert len(joints) == corners * len(sites) // 2
    crystal_bound, _ = stretch_bound(joints, len(sites), box)
    assert abs(crystal_bound - 1) < 1e-6
    closed_count[name], limits, separation = 0, [], 0.0
    for n_open in open_counts:
        count, rms_values = 0, []
        for factor in factors + (None,):
            for _ in range(repeats):
                changed = exchange_neighbours(joints, n_open, len(sites))
                bound, start = stretch_bound(changed, len(sites), box)
                limits.append(1 / bound)
                scale = 1.0 if factor is None else factor / bound
                x, g = relax_network(changed, start, box, scale, 0.3)
                rms = np.sqrt(np.sum(g**2) / len(g))
                rms_values.append(rms)
                if rms < closed_limit:
                    assert scale * bound < 1 + 1e-5
                    count += 1
                    separation = max(separation,
                                     smallest_separation(x, box * scale))
                if name == "octahedra" and n_open == open_counts[0]:
                    if best_octa is None or (np.sum(g**2)
                                             < np.sum(best_octa[0]**2)):
                        best_octa = (g, scale)
        closed_count[name] += count
        surplus = 6 * len(sites) - 3 - 3 * len(changed)
        print(f"{name}, {n_open} of {len(joints)} joints open: freedoms minus"
              f" constraints {surplus}, closed {count} of {len(rms_values)},"
              f" rms gap min {min(rms_values):.1e},"
              f" median {np.median(rms_values):.1e}")
    print(f"{name}: stretch limit on box scale {min(limits):.3f}"
          f" to {max(limits):.3f}")
    if closed_count[name]:
        print("Smallest centre separation, least crowded closed network:"
              f" {separation:.2f}")

_, g_control = relax_network(crystal(octa_sites, octa_box), octa_sites,
                             octa_box, 1.0, 0.1)
control = np.sqrt(np.sum(g_control**2) / len(g_control))
print(f"Octahedral crystal without exchange, crystal box and small tilts only: rms gap {control:.1e}")
assert control < closed_limit
assert closed_count["tetrahedra"] >= 1
assert closed_count["octahedra"] == 0

# ---------- worked example in film units ----------
distance = 0.38                    # nm, between octahedron centres
k_stretch, k_bend = 1000.0, 100.0  # eV/nm^2, anion against one octahedron
gap_nm = np.linalg.norm(best_octa[0], axis=1) * distance
sum_sq = np.sum(gap_nm**2)
energy_low, energy_high = k_bend * sum_sq / 4, k_stretch * sum_sq / 4
# Independent check: place each anion by direct scan between its two corners.
fraction = np.linspace(0, 1, 1001)
scan = [np.min(0.5 * k_bend * u**2 * (fraction**2 + (1 - fraction)**2))
        for u in gap_nm]
assert abs(sum(scan) / energy_low - 1) < 1e-9
k_B = const.k / const.e
print("Model film of corner-sharing octahedra")
print(f"Centre distance {distance:.2f} nm, arm {distance / 2:.2f} nm")
print(f"Stiffness: stretch {k_stretch:.0f}, bend {k_bend:.0f} eV/nm^2")
print(f"Exchanged run with the smallest gaps, {open_counts[0]} joints open: box scale"
      f" {best_octa[1]:.2f}, sum of squared gaps {sum_sq:.4f} nm^2")
print(f"Strain energy of the gaps left in this run: {energy_low:.2f} eV (all bend)"
      f" to {energy_high:.2f} eV (all stretch)")
for T in (300, 600):
    thermal_gap = np.sqrt(2 * k_B * T / k_bend)
    print(f"T={T} K: kT {k_B * T:.4f} eV, lower energy / kT"
          f" {energy_low / (k_B * T):.1f},"
          f" soft thermal gap per direction {thermal_gap:.4f} nm")
print(f"Largest gap {gap_nm.max():.4f} nm; anion offset / arm"
      f" {gap_nm.max() / distance:.3f}")
mass_anion = 16 * const.atomic_mass
omega = np.sqrt(2 * k_stretch * const.e * 1e18 / mass_anion)
print(f"Anion stretch quantum (mass 16 u): {const.hbar * omega / const.e:.3f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Generic networks, two joints left open
V=4 N=24: zero modes 6, self-stresses 0, per unit 0.0, min sv ratio 4.7e-04
V=4 N=40: zero modes 6, self-stresses 0, per unit 0.0, min sv ratio 8.5e-04
V=6 N=24: zero modes 6, self-stresses 72, per unit 3.0, min sv ratio 4.0e-02
V=6 N=40: zero modes 6, self-stresses 120, per unit 3.0, min sv ratio 4.6e-02
V=8 N=24: zero modes 6, self-stresses 144, per unit 6.0, min sv ratio 8.4e-02
V=8 N=40: zero modes 6, self-stresses 240, per unit 6.0, min sv ratio 6.7e-02
Misfit test: N=24, arm change 1e-06 of the box edge
four-corner units: mean-square misfit left 4.71e-16, predicted 0
six-corner units: mean-square misfit left 0.354, predicted 0.343
Cubic crystal of corner-sharing octahedra, periodic L x L x L
L=3: units 27, zero modes 3, self-stresses 84
L=4: units 64, zero modes 15, self-stresses 207
One neighbour exchange in 32 regular units
Box scales: stretch limit times 0.8 0.87 0.94 and the crystal box 1.00
tetrahedra, 4 of 64 joints open: freedoms minus constraints 9, closed 1 of 8, rms gap min 2.2e-16, median 2.4e-02
tetrahedra, 10 of 64 joints open: freedoms minus constraints 27, closed 2 of 8, rms gap min 1.3e-15, median 5.9e-02
tetrahedra, 16 of 64 joints open: freedoms minus constraints 45, closed 2 of 8, rms gap min 2.0e-16, median 2.7e-02
tetrahedra: stretch limit on box scale 0.919 to 1.101
Smallest centre separation, least crowded closed network: 0.60
octahedra, 4 of 96 joints open: freedoms minus constraints -87, closed 0 of 8, rms gap min 4.2e-02, median 5.5e-02
octahedra, 10 of 96 joints open: freedoms minus constraints -69, closed 0 of 8, rms gap min 3.8e-02, median 7.9e-02
octahedra, 16 of 96 joints open: freedoms minus constraints -51, closed 0 of 8, rms gap min 3.6e-02, median 7.2e-02
octahedra: stretch limit on box scale 0.901 to 0.996
Octahedral crystal without exchange, crystal box and small tilts only: rms gap 9.9e-14
Model film of corner-sharing octahedra
Centre distance 0.38 nm, arm 0.19 nm
Stiffness: stretch 1000, bend 100 eV/nm^2
Exchanged run with the smallest gaps, 4 joints open: box scale 0.74, sum of squared gaps 0.0230 nm^2
Strain energy of the gaps left in this run: 0.58 eV (all bend) to 5.76 eV (all stretch)
T=300 K: kT 0.0259 eV, lower energy / kT 22.3, soft thermal gap per direction 0.0227 nm
T=600 K: kT 0.0517 eV, lower energy / kT 11.1, soft thermal gap per direction 0.0322 nm
Largest gap 0.0368 nm; anion offset / arm 0.097
Anion stretch quantum (mass 16 u): 0.072 eV
ALL CHECKS PASSED
```
